# Shape invariance and bound states of the radial Dirac–Coulomb equations, part 1

(Sections cited here and not found follow in the second part.)

## Shape invariance of the radial Dirac–Coulomb equations

### What dimensions and symmetry fix

One electron moves in the field of a fixed point nucleus, \(V=-Z/r\), in atomic units, where \(c=1/\alpha\). The free Dirac equation supplies one energy, \(c^2\), and one length, the reduced Compton wavelength \(1/c\). The Coulomb potential adds no scale: in these units it is \(-a/\rho\), with \(\rho=cr\) and the pure number \(a=Z\alpha>0\). A bound level therefore has the form \(E=c^2\,\epsilon(a,\kappa,n)\), where \(E\) includes the rest energy, \(\kappa\) is the angular quantum number and \(n\) counts radial states.

Write the spinor as \(r^{-1}(P\,\Omega_{\kappa m},\,iQ\,\Omega_{-\kappa m})\) with \(\boldsymbol\sigma\cdot\hat{\mathbf r}\,\Omega_{\kappa m}=-\Omega_{-\kappa m}\), where \(\kappa=-(l+1)\) for \(j=l+\tfrac12\) and \(\kappa=l\) for \(j=l-\tfrac12\). The radial equations for the real functions \(P,Q\), divided by \(c\), are

\[ \frac{dP}{d\rho}=-\frac{\kappa}{\rho}P+\Big(\epsilon+1+\frac a\rho\Big)Q,\qquad \frac{dQ}{d\rho}=\frac{\kappa}{\rho}Q-\Big(\epsilon-1+\frac a\rho\Big)P. \tag{1} \]

With \(\Psi=(P,Q)^T\) and the real matrix \(i\sigma_2=\begin{pmatrix}0&1\\-1&0\end{pmatrix}\), sorting (1) by powers of \(\rho\) gives

\[ \frac{d\Psi}{d\rho}=\Big(\frac M\rho+B\Big)\Psi,\qquad M=-\kappa\sigma_3+a\,i\sigma_2,\qquad B=\sigma_1+\epsilon\, i\sigma_2 . \tag{2} \]

The angular barrier and the Coulomb attraction both scale as \(1/\rho\), so they sit in one constant matrix. Since \(\sigma_3^2=1\), \((i\sigma_2)^2=-1\) and the two anticommute,

\[ M^2=\gamma^2\,\mathbf 1,\qquad \gamma=\sqrt{\kappa^2-a^2}. \tag{3} \]

The pair \((\kappa,a)\) behaves as a two-vector with the indefinite invariant \(\kappa^2-a^2\). A constant change of basis can mix its components but cannot change \(\gamma\), which will take over the role of \(|\kappa|\), that is, of \(l+1\) for \(\kappa<0\) and of \(l\) for \(\kappa>0\). The mixing that preserves \(\kappa^2-a^2\) is a hyperbolic rotation. An ordinary rotation \(R=\exp(\vartheta\, i\sigma_2)\) cannot serve: it commutes with \(i\sigma_2\) and keeps \(\sigma_3\) symmetric, so the off-diagonal elements of \(RMR^T\) differ by \(2a\) for every angle and never vanish together. We assume \(k\equiv|\kappa|>a\), so that \(\gamma\) is real and positive, and set \(\sigma=\operatorname{sgn}\kappa\), \(g=\sigma\gamma\), \(K=k/\gamma\).

### The hyperbolic rotation

Take

\[ S=\cosh\tfrac\theta2-\sinh\tfrac\theta2\,\sigma_1,\qquad S^{-1}=\cosh\tfrac\theta2+\sinh\tfrac\theta2\,\sigma_1,\qquad S^{\pm2}=\cosh\theta\mp\sinh\theta\,\sigma_1 . \tag{4} \]

If \(X\) anticommutes with \(\sigma_1\), then \(XS^{-1}=SX\) and \(SXS^{-1}=S^2X\). With \(\sigma_1\sigma_3=-i\sigma_2\) and \(\sigma_1\,i\sigma_2=-\sigma_3\),

\[ S\sigma_3S^{-1}=\cosh\theta\,\sigma_3+\sinh\theta\,i\sigma_2,\qquad S\,i\sigma_2S^{-1}=\cosh\theta\,i\sigma_2+\sinh\theta\,\sigma_3, \tag{5} \]

while \(\sigma_1\) is unchanged. Therefore

\[ SMS^{-1}=(-\kappa\cosh\theta+a\sinh\theta)\,\sigma_3+(-\kappa\sinh\theta+a\cosh\theta)\,i\sigma_2 . \]

The second bracket vanishes for \(\tanh\theta=a/\kappa\), which has a real solution because \(a<k\). Then

\[ \cosh\theta=(1-a^2/\kappa^2)^{-1/2}=K,\qquad \sinh\theta=\frac a\kappa\,\frac k\gamma=\frac ag,\qquad \tanh\frac\theta2=\frac{\sinh\theta}{1+\cosh\theta}=\frac a{\kappa+g}, \tag{6} \]

where \(\kappa/g=K\) was used. The first bracket is \((-\kappa^2+a^2)/g=-g\), and (5) applied to \(B\) gives

\[ SMS^{-1}=-g\sigma_3,\qquad SBS^{-1}=\sigma_1+\epsilon K\,i\sigma_2+\frac{\epsilon a}g\,\sigma_3 . \tag{7} \]

By the last part of (6), \(S\) is proportional to the matrix with \(\kappa+g\) on the diagonal and \(-a\) off it, which is Sukumar's form. \(S\) is symmetric but not orthogonal. Since \(\sigma_3S=S^{-1}\sigma_3\), it obeys \(S^T\sigma_3S=\sigma_3\), and for \((F,G)^T=S\,(P,Q)^T\)

\[ P^2-Q^2=F^2-G^2,\qquad P^2+Q^2=(F,G)\,S^{-2}\binom FG=K(F^2+G^2)+\frac{2a}g\,FG. \tag{8} \]

The two rows of the transformed equation (2) are

\[ F'=\Big(\frac{\epsilon a}g-\frac g\rho\Big)F+(1+\epsilon K)\,G,\qquad G'=-\Big(\frac{\epsilon a}g-\frac g\rho\Big)G+(1-\epsilon K)\,F. \tag{9} \]

Define \(\mathcal W=\epsilon a/\gamma-\gamma/\rho\), \(\mathcal A=d/d\rho+\mathcal W\), \(\mathcal A^\dagger=-d/d\rho+\mathcal W\); the bracket in (9) is \(\sigma\mathcal W\). For \(\kappa<0\), (9) reads \(\mathcal AF=(\epsilon K+1)G\) and \(\mathcal A^\dagger G=(\epsilon K-1)F\). For \(\kappa>0\) it reads \(\mathcal A^\dagger F=-(\epsilon K+1)G\) and \(\mathcal AG=-(\epsilon K-1)F\). The labels

\[ (u,v)=(F,G)\ \ (\kappa<0),\qquad (u,v)=(G,-F)\ \ (\kappa>0) \tag{10} \]

bring both cases to one form,

\[ \mathcal Au=(\epsilon K-\sigma)\,v,\qquad \mathcal A^\dagger v=(\epsilon K+\sigma)\,u. \tag{11} \]

### Boundary conditions and the sign of the energy

Near \(\rho=0\) the \(1/\rho\) terms dominate (11), and the two solutions start as \(u\sim\rho^\gamma\) and as \(v\sim\rho^{-\gamma}\). The second is square integrable only for \(\gamma<\tfrac12\). For \(k=1\), \(\gamma>\tfrac12\) means \(a<\sqrt3/2\), or \(Z\le118\), and normalizability alone rejects it. For \(\gamma<\tfrac12\) a further condition is needed; we require a finite mean of \(1/r\), which fails for \(\rho^{-\gamma}\) because \(\rho^{-2\gamma-1}\) is not integrable. In the regular solution, \(u\) is \(\rho^\gamma\) times a power series, and \(v=v_1\rho^{\gamma+1}+\dots\), since the second equation (11) at order \(\rho^\gamma\) reads \(-(2\gamma+1)v_1=(\epsilon K+\sigma)u_0\). At large \(\rho\), \(B^2=1-\epsilon^2\): solutions oscillate for \(|\epsilon|>1\), and for \(|\epsilon|<1\) one decays exponentially. Bound states are sought in the gap \(|\epsilon|<1\). A bound state has \(u\not\equiv0\), for \(u\equiv0\) would give \(\mathcal A^\dagger v=0\), whose solution \(\rho^{-\gamma}e^{\epsilon a\rho/\gamma}\) is the rejected one.

Apply \(\mathcal A^\dagger\) to the first equation (11) and use the second: \(\mathcal A^\dagger\mathcal Au=(\epsilon^2K^2-1)u\). Expanding, \(\mathcal A^\dagger\mathcal A=-d^2/d\rho^2+\mathcal W^2-\mathcal W'\) with \(\mathcal W'=\gamma/\rho^2\) and \(\mathcal W^2=\gamma^2/\rho^2-2\epsilon a/\rho+\epsilon^2a^2/\gamma^2\). From (3),

\[ K^2=1+a^2/\gamma^2, \tag{12} \]

so the constant moves to the right-hand side and leaves

\[ -u''+\frac{\gamma(\gamma-1)}{\rho^2}u-\frac{2\epsilon a}\rho u=(\epsilon^2-1)\,u. \tag{13} \]

The first two terms equal \(\mathcal A_0^\dagger\mathcal A_0u\) with \(\mathcal A_0=d/d\rho-\gamma/\rho\). Multiplying (13) by \(u\) and integrating by parts turns them into \(\int(\mathcal A_0u)^2d\rho\ge0\); the boundary term \(u\,\mathcal A_0u\) is \(O(\rho^{2\gamma})\) and vanishes. For \(\epsilon\le0\) the third term is non-negative too, while the right side is negative. Every bound state in the gap therefore has \(0<\epsilon<1\). For a repulsive potential, \(a<0\), the same argument excludes \(\epsilon\ge0\).

The superpotential \(\mathcal W\) contains the energy, so (13) is not yet the eigenvalue problem of a fixed operator. The substitution \(x=\epsilon\rho\), allowed because \(\epsilon>0\), gives \(d/d\rho=\epsilon\,d/dx\) and \(\mathcal W=\epsilon(a/\gamma-\gamma/x)\). For any \(s>0\) define

\[ W_s=\frac as-\frac sx,\qquad A_s=\frac d{dx}+W_s,\qquad A_s^\dagger=-\frac d{dx}+W_s,\qquad H_s=-\frac{d^2}{dx^2}+\frac{s(s-1)}{x^2}-\frac{2a}x . \tag{14} \]

With \(\eta=1/\epsilon>1\), dividing (11) by \(\epsilon\) and (13) by \(\epsilon^2\) gives

\[ A_\gamma u=(K-\sigma\eta)\,v,\qquad A_\gamma^\dagger v=(K+\sigma\eta)\,u, \tag{15} \]
\[ H_\gamma u=-\beta^2u,\qquad \beta^2=\eta^2-1>0. \tag{16} \]

The operators no longer contain the energy. The price is that the unit of \(x\) is the length \(\eta/c\), which differs from level to level.

### Shape invariance and the spectrum

The expansion that led to (13) holds for any \(s\). With \(W_s'=s/x^2\), \(A_s^\dagger A_s=-d^2/dx^2+W_s^2-W_s'\) has barrier coefficient \(s^2-s\), and \(A_sA_s^\dagger=-d^2/dx^2+W_s^2+W_s'\) has \(s^2+s=(s+1)s\). Hence

\[ A_s^\dagger A_s=H_s+\frac{a^2}{s^2},\qquad A_sA_s^\dagger=H_{s+1}+\frac{a^2}{s^2}, \tag{17} \]

and eliminating \(H_{s+1}\),

\[ A_sA_s^\dagger=A_{s+1}^\dagger A_{s+1}+a^2\Big[\frac1{s^2}-\frac1{(s+1)^2}\Big]. \tag{18} \]

This is shape invariance: the partner of the problem with parameter \(s\) is the same problem with parameter \(s+1\), shifted by a constant. Bracketing \(A_sA_s^\dagger A_s\) and \(A_s^\dagger A_sA_s^\dagger\) in the two possible ways, with (17), gives

\[ H_{s+1}A_s=A_sH_s,\qquad H_sA_s^\dagger=A_s^\dagger H_{s+1}. \tag{19} \]

Call \(f\) regular for \(H_s\) if it is \(x^s\) times a power series and decays exponentially together with its derivatives. Three facts hold for a regular eigenfunction with \(H_sf=-\beta^2f\). First, writing \(f=x^s(1+f_1x+\dots)\), the order \(x^{s-1}\) of the equation is \([-(s+1)s+s(s-1)]f_1-2a=0\), so \(f_1=-a/s\). Second, \(A_sf=(f_1+a/s)x^s+O(x^{s+1})=O(x^{s+1})\), so by (19) \(A_sf\) is either zero or a regular eigenfunction of \(H_{s+1}\) with the same eigenvalue. Third, by (17) and an integration by parts whose boundary term \(fA_sf\) is \(O(x^{2s+1})\),

\[ \|A_sf\|^2=\Big(\frac{a^2}{s^2}-\beta^2\Big)\|f\|^2,\qquad\text{so that}\quad s\le a/\beta. \tag{20} \]

Start from \(u\) of (16) and apply \(A_\gamma,A_{\gamma+1},\dots\) in turn. Each nonzero result obeys (20) with \(s\) larger by one, so the chain must stop: for some integer \(n\ge0\) and \(N=\gamma+n\), a nonzero function is annihilated by \(A_N\). The first-order equation \(\phi'=-W_N\phi\) integrates to

\[ \phi=x^Ne^{-ax/N}, \tag{21} \]

and (20) with zero on the left gives \(\beta=a/N\). By (16), \(\eta^2=1+a^2/N^2\), and with \(\epsilon>0\)

\[ E=c^2\Big[1+\frac{a^2}{(\gamma+n)^2}\Big]^{-1/2}. \tag{22} \]

The argument began from an arbitrary bound state in the gap \(|\epsilon|<1\), so no level in the gap lies outside (22). Which \(n\) occur must be decided from the pair (15).

For \(n=0\), (12) gives \(\eta=K\), or \(\epsilon=\gamma/k\), and \(u=\phi\) obeys \(A_\gamma u=0\). If \(\kappa<0\), (15) reads \(0=2Kv\) and \(A_\gamma^\dagger v=0\cdot u\); \(v=0\) solves both, and the state exists. If \(\kappa>0\), the first equation is empty and the second is \(A_\gamma^\dagger v=2Ku\). Multiplying by \(u\) and integrating by parts, with boundary term \(uv=O(x^{2\gamma+1})\), gives \(2K\|u\|^2=\langle A_\gamma u,v\rangle=0\), a contradiction. There is no \(n=0\) state for \(\kappa>0\).

### Eigenfunctions

For \(n\ge1\) define

\[ w=A_{\gamma+1}^\dagger\cdots A_{N-1}^\dagger\,\phi,\qquad u=A_\gamma^\dagger w,\qquad v=(K+\sigma\eta)\,w, \tag{23} \]

with \(w=\phi\) when \(n=1\). By (17), \(H_N\phi=-\beta^2\phi\), and repeated use of the second relation (19) gives \(H_{\gamma+1}w=-\beta^2w\). The second equation (15) holds by construction. For the first, (17) gives \(A_\gamma u=A_\gamma A_\gamma^\dagger w=\mu w\) with

\[ \mu=\frac{a^2}{\gamma^2}-\beta^2=K^2-\eta^2=(K-\sigma\eta)(K+\sigma\eta) \tag{24} \]

by (12) and (16), and \(\mu w=(K-\sigma\eta)v\) as required. Both signs of \(\kappa\) are solved by the same \(u\) and \(w\), so all levels with \(n\ge1\) are degenerate between \(\kappa=-k\) and \(\kappa=+k\). This is the degeneracy associated with the Johnson–Lippmann operator; here it follows from the fact that \(A_\gamma\) depends on \(\kappa\) only through \(\gamma\). The regular solution of (16) is unique up to a factor, and \(v\) then follows from (15), so (23) gives every eigenfunction with \(n\ge1\).

Each step of the ladder is algebraic. From (14),

\[ A_s^\dagger\,x^{s+1+i}e^{-\beta x}=\Big[-(2s+1+i)\,x^{s+i}+\Big(\beta+\frac as\Big)x^{s+1+i}\Big]e^{-\beta x}, \tag{25} \]

where \(-(s+1+i)\) and \(\beta\) come from the derivative, and \(-s\) and \(a/s\) from \(W_s\). A function \(x^{s+1}e^{-\beta x}\) times a polynomial of degree \(j\) becomes \(x^se^{-\beta x}\) times a polynomial of degree \(j+1\), whose leading coefficient gains the factor \(\beta+a/s\). So \(u=x^\gamma e^{-\beta x}p(x)\) with \(p\) of degree \(n\). To identify \(p\), insert

\[ u''=x^\gamma e^{-\beta x}\Big[p''+2\Big(\frac\gamma x-\beta\Big)p'+\Big(\frac{\gamma(\gamma-1)}{x^2}-\frac{2\gamma\beta}x+\beta^2\Big)p\Big] \]

into (16). The \(1/x^2\) and \(\beta^2\) terms cancel, and multiplication by \(-x\) leaves \(xp''+(2\gamma-2\beta x)p'+(2a-2\gamma\beta)p=0\). Here \(2a-2\gamma\beta=2\beta(N-\gamma)=2\beta n\), and in the variable \(y=2\beta x\), after division by \(2\beta\), the equation is \(yp_{yy}+(2\gamma-y)p_y+np=0\). This is Laguerre's equation with index \(2\gamma-1\), whose solution regular at zero, \(L_n^{(2\gamma-1)}(y)\), has leading term \((-y)^n/n!\). Matching leading coefficients,

\[ u=\frac{(-1)^n\,n!}{(2\beta)^n}\prod_{j=0}^{n-1}\Big(\beta+\frac a{\gamma+j}\Big)\;x^\gamma e^{-\beta x}L_n^{(2\gamma-1)}(2\beta x). \tag{26} \]

The number of nodes follows from the identity \(A_s^\dagger f=-x^{-s}e^{ax/s}\,\frac d{dx}\big(x^se^{-ax/s}f\big)\), which is checked by differentiating. If \(f\) has \(j\) nodes, the function in brackets vanishes at \(0\), at the nodes and at infinity, so its derivative has at least \(j+1\) zeros by Rolle's theorem; the degree of the polynomial allows no more. Hence \(u\) has \(n\) nodes and \(w\) has \(n-1\).

The intermediate parameters \(\gamma+1,\gamma+2,\dots\) label auxiliary equations. For \(a<1\) they are not the \(\gamma\) of other \(\kappa\) at the same \(Z\): the difference \(k-\gamma=a^2/(k+\gamma)\) lies between 0 and 1 and decreases as \(k\) grows, so the \(\gamma\) of two different \(k\) never differ by an integer. To leading order in \(a^2\), \(\gamma\simeq k-a^2/2k\), so \(\gamma_{k=2}-\gamma_{k=1}-1\simeq a^2/4\). The ladder also works at fixed \(\beta\) and fixed unit of \(x\); it builds one level from an auxiliary nodeless function and does not carry one physical level into another.

A constant hyperbolic rotation and shape invariance have given every bound level in the gap \(|\epsilon|<1\), the restriction on \(n\), and the unnormalized eigenfunctions. What remains is to normalize them, examine the limits and failure of the construction, and work through hydrogen-like selenium.
